# Conductivity anisotropy of a layered metal with an open Fermi surface: verification in Python

```python
"""
Result under test: for E(k) = hbar^2 (kx^2+ky^2)/(2m) - 2 t cos(kz c), with a
constant relaxation time tau and an open Fermi surface (mu > 2t),
    sigma_zz / sigma_xx = 2 m t^2 c^2 / (hbar^2 mu).
m: in-plane mass, t: interlayer hopping, c: layer spacing, mu: Fermi energy
measured from the middle of the interlayer band. Spin degeneracy is 2.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

# Chosen model parameters, rough regime of layered delafossite metals
mass_ratio = 1.5
c = 0.6
mu = 2.3
t = 0.020
tau = 80e-15
temperature = 300.0
line_width = 10.0

e, hbar = const.e, const.hbar
mass = mass_ratio * const.m_e
hbar2_over_m = hbar**2 / mass / e * 1e18       # eV nm^2
kT = const.k * temperature / e


def make_energy(hop, hop2=0.0, warp=0.0):
    """Band energy with optional second harmonic and sixfold warping."""
    def energy(kx, ky, kz):
        shape = 1 + warp * np.cos(6 * np.arctan2(ky, kx))
        return (0.5 * hbar2_over_m * (kx**2 + ky**2) * shape
                - 2 * hop * np.cos(kz * c) - 2 * hop2 * np.cos(2 * kz * c))
    return energy


def surface_sums(energy, fermi, n_phi=24, n_z=64):
    """Density and integrals of (dE/dk_i)^2 delta(E-fermi), by root search."""
    angles = (np.arange(n_phi) + 0.5) * 2 * np.pi / n_phi
    kz_values = (-np.pi + (np.arange(n_z) + 0.5) * 2 * np.pi / n_z) / c
    phi, kz = np.meshgrid(angles, kz_values, indexing="ij")
    cosine, sine = np.cos(phi), np.sin(phi)
    occupied = energy(0 * kz, 0 * kz, kz) < fermi
    low, high = np.zeros_like(kz), np.full_like(kz, 40.0)
    for _ in range(60):
        middle = 0.5 * (low + high)
        inside = energy(middle * cosine, middle * sine, kz) < fermi
        low = np.where(inside, middle, low)
        high = np.where(inside, high, middle)
    k = 0.5 * (low + high)
    kx, ky, h = k * cosine, k * sine, 1e-4
    gx = (energy(kx + h, ky, kz) - energy(kx - h, ky, kz)) / (2 * h)
    gy = (energy(kx, ky + h, kz) - energy(kx, ky - h, kz)) / (2 * h)
    gz = (energy(kx, ky, kz + h) - energy(kx, ky, kz - h)) / (2 * h)
    radial = gx * cosine + gy * sine
    weight = np.divide(k, radial, out=np.zeros_like(k), where=occupied)
    cell = (2 * np.pi / n_phi) * (2 * np.pi / c / n_z) / (4 * np.pi**3)
    density = np.sum(np.where(occupied, k**2 / 2, 0)) * cell
    return density, np.sum(weight * gx**2) * cell, np.sum(weight * gz**2) * cell


def ratio_numeric(energy, fermi, **grid):
    _, xx, zz = surface_sums(energy, fermi, **grid)
    return zz / xx


def ratio_open(hop, fermi):
    return 2 * hop**2 * c**2 / (hbar2_over_m * fermi)


def ratio_closed(hop, fermi):
    edge = np.arccos(-fermi / (2 * hop))
    top = 4 * hop**2 * c**2 / hbar2_over_m * (edge / 2 - np.sin(2 * edge) / 4)
    return top / (fermi * edge + 2 * hop * np.sin(edge))


# Conductivities and density from the Fermi surface against closed formulas
density_num, sum_xx, sum_zz = surface_sums(make_energy(t), mu)
to_si = e**2 * tau / hbar**2 * e * 1e9
sigma_xx_num, sigma_zz_num = sum_xx * to_si, sum_zz * to_si
sigma_xx = e**2 * tau * mu * e / (np.pi * hbar**2 * c * 1e-9)
sigma_zz = 2 * e**2 * tau * mass * (t * e)**2 * c * 1e-9 / (np.pi * hbar**4)
density = mu / (np.pi * hbar2_over_m * c)
ratio = ratio_open(t, mu)
v_fermi = np.sqrt(2 * mu * e / mass)
assert abs(density_num / density - 1) < 1e-6
assert abs(sigma_xx_num / sigma_xx - 1) < 1e-6
assert abs(sigma_zz_num / sigma_zz - 1) < 1e-6
assert abs(sum_zz / sum_xx / ratio - 1) < 1e-6
assert abs((2 * t * e * c * 1e-9 / (hbar * v_fermi))**2
           / (sum_zz / sum_xx) - 1) < 1e-6
assert abs(density * 1e27 * e**2 * tau / mass / sigma_xx_num - 1) < 1e-6

# Strong hopping, still open: the ratio is not merely a leading order
strong_num = ratio_numeric(make_energy(1.0), 2.1)
assert abs(strong_num / ratio_open(1.0, 2.1) - 1) < 1e-6

# Closed surface: another law, with the mass ratio as limit at the bottom
for level in (-1.5, 0.0, 1.0):
    numeric = ratio_numeric(make_energy(t), level * t, n_phi=12, n_z=4000)
    assert abs(numeric / ratio_closed(t, level * t) - 1) < 3e-3
closed_num = numeric
assert abs(closed_num / ratio_open(t, t) - 1) > 0.05
mass_limit = 2 * t * c**2 / hbar2_over_m
assert abs(ratio_closed(t, -1.999 * t) / mass_limit - 1) < 1e-2
assert abs(ratio_closed(t, 1.999999 * t) / ratio_open(t, 2 * t) - 1) < 1e-3


def displaced_sea_ratio():
    """j_z/j_x of a thermal Fermi sea displaced equally along z or x."""
    energy, shift, h = make_energy(t), 1e-3, 1e-4
    axis = np.arange(-11.3, 11.3, 0.06)
    kx, ky = np.meshgrid(axis, axis, indexing="ij")
    current_x = current_z = 0.0
    for kz in np.arange(24) * 2 * np.pi / (24 * c):
        vx = (energy(kx + h, ky, kz) - energy(kx - h, ky, kz)) / (2 * h)
        vz = (energy(0., 0., kz + h) - energy(0., 0., kz - h)) / (2 * h)
        fx = expit((mu - energy(kx + shift, ky, kz)) / kT)
        fz = expit((mu - energy(kx, ky, kz + shift)) / kT)
        current_x += np.sum(vx * fx)
        current_z += vz * np.sum(fz)
    return current_z / current_x


thermal_ratio = displaced_sea_ratio()
assert abs(thermal_ratio / ratio - 1) < 1e-4


def layer_spread(hop_tau, duration, sites=81):
    """Position variance (layers^2) with interlayer dephasing; tau = 1."""
    hamiltonian = -hop_tau * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    off_diagonal = 1 - np.eye(sites)

    def rate(_, flat):
        rho = flat.reshape(sites, sites)
        flow = -1j * (hamiltonian @ rho - rho @ hamiltonian)
        return (flow - off_diagonal * rho).ravel()

    start = np.zeros((sites, sites), complex)
    start[sites // 2, sites // 2] = 1
    run = solve_ivp(rate, (0, duration), start.ravel(), rtol=1e-7, atol=1e-9)
    population = np.diag(run.y[:, -1].reshape(sites, sites)).real
    position = np.arange(sites) - sites // 2
    return np.sum(population * position**2)


# Interlayer diffusion is the same law for weak and strong coherence
coherence = t * e * tau / hbar
duration = 5.0
spreads = []
for hop_tau in (0.2, coherence):
    spread = layer_spread(hop_tau, duration)
    diffusion = 2 * hop_tau**2
    expected = 2 * diffusion * (duration - 1 + np.exp(-duration))
    assert abs(spread / expected - 1) < 1e-3
    spreads.append(spread / (2 * (duration - 1 + np.exp(-duration)))
                   / hop_tau**2)

# Neglected band structure, with assumed strengths
hop2_part, warp, tau_part = 0.25, 0.10, 0.20
factor_hop2 = ratio_numeric(make_energy(t, hop2=hop2_part * t), mu) / ratio
assert abs(factor_hop2 - (1 + 4 * hop2_part**2)) < 1e-5
factor_warp = ratio_numeric(make_energy(t, warp=warp), mu, n_phi=240) / ratio
dos_factor = 1 / np.sqrt(1 - warp**2)
assert abs(factor_warp - dos_factor / (9 * dos_factor - 8)) < 1e-5

# Relaxation time that varies along the open direction
theta = np.arange(64) * 2 * np.pi / 64
tau_shape = 1 + tau_part * np.cos(2 * theta)
factor_tau = (np.mean(np.sin(theta)**2 * tau_shape) / np.mean(np.sin(theta)**2)
              / (np.mean((mu + 2 * t * np.cos(theta)) * tau_shape) / mu))
assert abs(factor_tau - (1 - tau_part / 2)) < 1e-10

# Diffuse sidewalls of a line: layers flat, walls normal to y
path_plane = v_fermi * tau * 1e9
path_z = np.sqrt(2) * t * e * c * 1e-9 / hbar * tau * 1e9


def survival(phi):
    x = line_width / (path_plane * abs(np.sin(phi)) + 1e-30)
    return 1 + np.expm1(-x) / x


wall_x = quad(lambda p: 2 * np.cos(p)**2 * survival(p), 0, np.pi / 2)[0]
wall_z = quad(survival, 0, np.pi / 2)[0]
wall_x, wall_z = wall_x / (np.pi / 2), wall_z / (np.pi / 2)

# Random carriers: mean time since the last collision with bulk or wall
rng = np.random.default_rng(7)
count = 1_000_000
direction = rng.uniform(0, 2 * np.pi, count)
wall_distance = rng.uniform(0, line_width, count)
wall_time = wall_distance / (path_plane * np.abs(np.sin(direction)) + 1e-30)
free_time = np.minimum(rng.exponential(1.0, count), wall_time)
walk_x = np.mean(2 * np.cos(direction)**2 * free_time)
walk_z = np.mean(free_time)
assert abs(walk_x - wall_x) < 6e-3     # sampling error is about 1e-3
assert abs(walk_z - wall_z) < 4e-3

print(f"in-plane mass: {mass_ratio:.2f} electron masses")
print(f"layer spacing c: {c:.2f} nm")
print(f"Fermi energy mu from band middle: {mu:.2f} eV")
print(f"interlayer hopping t: {t:.3f} eV")
print(f"relaxation time: {tau * 1e15:.0f} fs")
print(f"temperature: {temperature:.0f} K")
print(f"hbar^2/m: {hbar2_over_m:.5f} eV nm^2")
print(f"openness mu/(2t): {mu / (2 * t):.1f} (no unit)")
print(f"carrier density: {density:.3f} nm^-3")
print(f"Fermi velocity: {v_fermi:.3e} m/s")
print(f"rms out-of-plane velocity: {path_z * 1e-9 / tau:.3e} m/s")
print(f"sigma_xx, formula: {sigma_xx:.4e} S/m")
print(f"sigma_xx, Fermi surface sum: {sigma_xx_num:.4e} S/m")
print(f"sigma_zz, formula: {sigma_zz:.4e} S/m")
print(f"sigma_zz, Fermi surface sum: {sigma_zz_num:.4e} S/m")
print(f"in-plane resistivity: {1e8 / sigma_xx:.3f} microohm cm")
print(f"out-of-plane resistivity: {1e8 / sigma_zz:.1f} microohm cm")
print(f"ratio sigma_zz/sigma_xx, formula: {ratio:.4e} (no unit)")
print(f"ratio, Fermi surface sum: {sum_zz / sum_xx:.4e} (no unit)")
print(f"ratio, displaced thermal sea: {thermal_ratio:.4e} (no unit)")
print(f"inverse ratio sigma_xx/sigma_zz: {1 / ratio:.1f} (no unit)")
print(f"strong hopping t=1 eV, mu=2.1 eV, sum: {strong_num:.4f} (no unit)")
print(f"strong hopping, formula: {ratio_open(1.0, 2.1):.4f} (no unit)")
print(f"closed surface mu=t, sum: {closed_num:.4f} (no unit)")
print(f"closed surface mu=t, closed law: {ratio_closed(t, t):.4f} (no unit)")
print(f"closed surface mu=t, open law: {ratio_open(t, t):.4f} (no unit)")
print(f"band-bottom limit 2mtc^2/hbar^2: {mass_limit:.4f} (no unit)")
print(f"thermal energy kT: {kT * 1e3:.2f} meV")
print(f"kT/t: {kT / t:.2f} (no unit)")
print(f"mu/kT: {mu / kT:.1f} (no unit)")
print(f"coherence t tau/hbar: {coherence:.2f} (no unit)")
print(f"D hbar^2/(t^2 c^2 tau), t tau/hbar=0.2: {spreads[0]:.4f} (no unit)")
print(f"D hbar^2/(t^2 c^2 tau), example: {spreads[1]:.4f} (no unit)")
print(f"in-plane mean free path: {path_plane:.1f} nm")
print(f"rms out-of-plane free path: {path_z:.2f} nm")
print(f"assumed t2/t: {hop2_part:.2f} (no unit)")
print(f"ratio factor from t2: {factor_hop2:.4f} (no unit)")
print(f"assumed sixfold warping h: {warp:.2f} (no unit)")
print(f"ratio factor from warping: {factor_warp:.4f} (no unit)")
print(f"assumed lifetime variation b: {tau_part:.2f} (no unit)")
print(f"ratio factor from lifetime variation: {factor_tau:.4f} (no unit)")
print(f"line width: {line_width:.0f} nm")
print(f"sidewall factor on sigma_xx: {wall_x:.4f} (no unit)")
print(f"sidewall factor on sigma_xx, random paths: {walk_x:.3f} (no unit)")
print(f"sidewall factor on sigma_zz: {wall_z:.4f} (no unit)")
print(f"sidewall factor on sigma_zz, random paths: {walk_z:.3f} (no unit)")
print(f"in-plane resistivity in line: {1e8 / sigma_xx / wall_x:.2f} microohm cm")
print(f"ratio factor from sidewalls: {wall_z / wall_x:.3f} (no unit)")
print(f"ratio in line: {ratio * wall_z / wall_x:.3e} (no unit)")
print("success")
```

Output:

```
in-plane mass: 1.50 electron masses
layer spacing c: 0.60 nm
Fermi energy mu from band middle: 2.30 eV
interlayer hopping t: 0.020 eV
relaxation time: 80 fs
temperature: 300 K
hbar^2/m: 0.05080 eV nm^2
openness mu/(2t): 57.5 (no unit)
carrier density: 24.020 nm^-3
Fermi velocity: 7.344e+05 m/s
rms out-of-plane velocity: 2.578e+04 m/s
sigma_xx, formula: 3.6099e+07 S/m
sigma_xx, Fermi surface sum: 3.6099e+07 S/m
sigma_zz, formula: 8.8981e+04 S/m
sigma_zz, Fermi surface sum: 8.8981e+04 S/m
in-plane resistivity: 2.770 microohm cm
out-of-plane resistivity: 1123.8 microohm cm
ratio sigma_zz/sigma_xx, formula: 2.4649e-03 (no unit)
ratio, Fermi surface sum: 2.4649e-03 (no unit)
ratio, displaced thermal sea: 2.4649e-03 (no unit)
inverse ratio sigma_xx/sigma_zz: 405.7 (no unit)
strong hopping t=1 eV, mu=2.1 eV, sum: 6.7492 (no unit)
strong hopping, formula: 6.7492 (no unit)
closed surface mu=t, sum: 0.1872 (no unit)
closed surface mu=t, closed law: 0.1872 (no unit)
closed surface mu=t, open law: 0.2835 (no unit)
band-bottom limit 2mtc^2/hbar^2: 0.2835 (no unit)
thermal energy kT: 25.85 meV
kT/t: 1.29 (no unit)
mu/kT: 89.0 (no unit)
coherence t tau/hbar: 2.43 (no unit)
D hbar^2/(t^2 c^2 tau), t tau/hbar=0.2: 2.0000 (no unit)
D hbar^2/(t^2 c^2 tau), example: 2.0000 (no unit)
in-plane mean free path: 58.8 nm
rms out-of-plane free path: 2.06 nm
assumed t2/t: 0.25 (no unit)
ratio factor from t2: 1.2500 (no unit)
assumed sixfold warping h: 0.10 (no unit)
ratio factor from warping: 0.9614 (no unit)
assumed lifetime variation b: 0.20 (no unit)
ratio factor from lifetime variation: 0.9000 (no unit)
line width: 10 nm
sidewall factor on sigma_xx: 0.2677 (no unit)
sidewall factor on sigma_xx, random paths: 0.267 (no unit)
sidewall factor on sigma_zz: 0.1837 (no unit)
sidewall factor on sigma_zz, random paths: 0.183 (no unit)
in-plane resistivity in line: 10.35 microohm cm
ratio factor from sidewalls: 0.686 (no unit)
ratio in line: 1.692e-03 (no unit)
success
```
